# Common in-plane lattice parameter of a free-standing coherent superlattice

## 1. From the elastic energy to the weighted average

Ten cells of a cubic material A with lattice parameter 0.400 nm, stacked on ten cells of a cubic material B with 0.390 nm and repeated many times without a substrate or misfit dislocations, settle at a common in-plane parameter of 0.3933 nm. The two materials have nearly equal thicknesses, 4.00 nm and 3.90 nm per period, so an average weighted by thickness alone would give 0.3951 nm, close to the midpoint. The actual value lies about two thirds of the way from A to B. The reason is that B is stiffer, and the size of the displacement depends on which combination of elastic constants measures that stiffness.

### Geometry and assumptions

The layers in one period are numbered by $i$. Each is a cubic crystal with its cube axes along $x$, $y$ and $z$, and the interfaces are normal to $z$. In the absence of stress, layer $i$ has lattice parameter $a_i$ and thickness $t_i=n_ia_i$, where $n_i$ is its number of cells along $z$. Its elastic constants are $C_{11,i}$, $C_{12,i}$ and $C_{44,i}$. The index on these constants is omitted while a single layer is discussed.

Four assumptions define the model.

- The interfaces are coherent: in-plane rows of cells continue from one layer into the next without misfit dislocations.
- The stack is free-standing, so no external force acts on its top, bottom or side faces.
- The stack is flat. This is a constraint for a finite stack, and the bending that it suppresses is worked out in the second half.
- The elastic energy per unit stress-free volume is quadratic in the strain, and strain is the change of length divided by the stress-free length.

The lateral size is taken to be much larger than the thickness, so that the disturbed regions near the side faces can be neglected. Interface energies and interface stresses are left out. The layers are unpolarized in this half.

Coherence gives all layers the same in-plane lattice vectors. Let their lengths be $a_x$ and $a_y$, and let $\gamma_6$ be the common change of the angle between them. The normal strains of layer $i$ are

$$
e_1=\frac{a_x}{a_i}-1,\qquad e_2=\frac{a_y}{a_i}-1,\qquad e_3=\frac{c_i}{a_i}-1 ,
$$

where $c_i$ is the cell height in the strained layer. Positive strain means extension. The height $c_i$ and the shears $\gamma_4$ and $\gamma_5$, which tilt the cell columns, may differ from layer to layer, because coherence restricts only the in-plane vectors.

### Energy of one layer with a free normal direction

For a cubic crystal the energy per stress-free volume is

$$
w=\tfrac12C_{11}(e_1^2+e_2^2+e_3^2)+C_{12}(e_1e_2+e_1e_3+e_2e_3)+\tfrac12C_{44}(\gamma_4^2+\gamma_5^2+\gamma_6^2).
$$

The shears enter as squares with a positive coefficient and are coupled to nothing else. The minimum therefore has $\gamma_4=\gamma_5=\gamma_6=0$ in every layer.

The normal strain $e_3$ is free in each layer separately. Setting the derivative of $w$ with respect to it to zero gives

$$
C_{11}e_3+C_{12}(e_1+e_2)=0,\qquad e_3=-\frac{C_{12}}{C_{11}}(e_1+e_2).
$$

The left-hand side of the first equation is the normal stress $\sigma_3$, so this condition says that no force pulls on the interfaces. For positive $C_{12}$, a layer stretched in the plane becomes thinner.

The terms of $w$ that contain $e_3$ are $\tfrac12C_{11}e_3^2+C_{12}(e_1+e_2)e_3$. At the minimum they add up to

$$
\frac{C_{12}^2}{2C_{11}}(e_1+e_2)^2-\frac{C_{12}^2}{C_{11}}(e_1+e_2)^2=-\frac{C_{12}^2}{2C_{11}}(e_1+e_2)^2 .
$$

It remains to separate equal stretching of the two axes from a difference between them. Let $s=(e_1+e_2)/2$ and $d=(e_1-e_2)/2$. Then $e_1^2+e_2^2=2s^2+2d^2$ and $e_1e_2=s^2-d^2$, and the relaxed energy is

$$
\begin{aligned}
w&=C_{11}(s^2+d^2)+C_{12}(s^2-d^2)-\frac{2C_{12}^2}{C_{11}}s^2\\
&=Ms^2+(C_{11}-C_{12})d^2 ,
\end{aligned}
$$

with the biaxial modulus

$$
M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}} .
$$

The second form follows by multiplying out the product, which gives $C_{11}^2+C_{11}C_{12}-2C_{12}^2$ in the numerator. Mechanical stability of a cubic crystal requires $C_{11}-C_{12}>0$, $C_{11}+2C_{12}>0$ and $C_{44}>0$. Adding twice the first expression to the second gives $3C_{11}>0$. All factors in $M$ are therefore positive, and so is $M$.

### Energy of a column

Energies of different layers may be added only if they refer to the same piece of the superlattice. A suitable piece is a column one in-plane cell wide that runs through one period. Coherence guarantees that the column contains one cell of each layer in cross-section. Its stress-free volume in layer $i$ is $a_i^2t_i$, which is the volume that belongs to $w$.

In terms of the lattice vectors, $s=(a_x+a_y)/(2a_i)-1$ and $d=(a_x-a_y)/(2a_i)$. Multiplication by $a_i^2t_i$ cancels the denominators:

$$
U=\sum_iM_it_i\left(\frac{a_x+a_y}{2}-a_i\right)^2+\sum_i(C_{11,i}-C_{12,i})\,t_i\left(\frac{a_x-a_y}{2}\right)^2 .
$$

The second sum has a positive coefficient and vanishes for $a_x=a_y$. The superlattice therefore keeps a square in-plane cell, with $a_x=a_y=a$. With the abbreviation

$$
K_i=M_it_i
$$

the column energy becomes

$$
U(a)=\sum_iK_i(a-a_i)^2 .
$$

This is the energy of springs with natural lengths $a_i$ that are forced to have the same length $a$. The factor $a_i^2$ from the volume has removed the factor $1/a_i^2$ from the squared strain. No expansion in the mismatch was needed.

### The minimum

The derivative of the column energy is

$$
\frac{dU}{da}=2\sum_iK_i(a-a_i)=2a\sum_iK_i-2\sum_iK_ia_i .
$$

It vanishes at

$$
\boxed{\;\bar a=\frac{\sum_iM_it_ia_i}{\sum_iM_it_i}=\sum_i\varphi_ia_i,\qquad \varphi_i=\frac{K_i}{\sum_jK_j}\;}
$$

The second derivative is $2\sum_iK_i>0$, so this is the single minimum. The weights $\varphi_i$ are positive and add up to one, and $\bar a$ therefore lies between the smallest and the largest $a_i$. Within the stated model the result holds for any mismatch.

To find the energy that remains, write $a-a_i=(a-\bar a)+(\bar a-a_i)$ and square. The cross term is $2(a-\bar a)\sum_iK_i(\bar a-a_i)$, which is zero by the definition of $\bar a$. Hence

$$
U(a)=\Big(\sum_iK_i\Big)(a-\bar a)^2+\sum_iK_i(a_i-\bar a)^2 .
$$

The first term is the cost of holding the superlattice at a parameter other than its own, for example on a substrate. The second is the energy stored in the free superlattice.

For two layers, $\bar a-a_A=\varphi_B(a_B-a_A)$ and $\bar a-a_B=\varphi_A(a_A-a_B)$. The stored energy is then

$$
U_{\min}=(K_A\varphi_B^2+K_B\varphi_A^2)(a_A-a_B)^2=\frac{K_AK_B}{K_A+K_B}(a_A-a_B)^2 .
$$

The last step uses $K_AK_B^2+K_BK_A^2=K_AK_B(K_A+K_B)$. The softer spring dominates the combination: if $K_A\ll K_B$, the energy approaches $K_A(a_A-a_B)^2$, which is the energy of A strained fully to B.

### The same condition as a balance of forces

For $e_1=e_2=e$ the in-plane stress is

$$
\sigma=C_{11}e+C_{12}e+C_{12}e_3=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e=Me .
$$

This is the force per stress-free area. The side face of the column in layer $i$ has stress-free area $a_it_i$, and the force on it is

$$
f_i=\sigma_ia_it_i=M_i\,\frac{a-a_i}{a_i}\,a_it_i=K_i(a-a_i).
$$

Hence $dU/da=2\sum_if_i$, where the factor 2 counts the two in-plane directions. The minimum is the state in which the compressed layers push outward as strongly as the stretched layers pull inward. The forces balance, and the stresses in general do not, because the layers have different cross-sections.

### Worked example

The elastic constants are round model values. Material A has $C_{11}=180$ GPa and $C_{12}=100$ GPa, and material B has $C_{11}=320$ GPa and $C_{12}=100$ GPa. The value of $C_{44}$ does not matter, since all shears vanish. The moduli are

$$
M_A=280-\frac{2\cdot100^2}{180}=168.89\ \text{GPa},\qquad
M_B=420-\frac{2\cdot100^2}{320}=357.50\ \text{GPa}.
$$

With $t_A=4.00$ nm and $t_B=3.90$ nm, and with 1 GPa nm equal to 1 N/m,

$$
K_A=675.56\ \text{N/m},\qquad K_B=1394.25\ \text{N/m},\qquad \varphi_A=0.3264,\qquad \varphi_B=0.6736 .
$$

The common parameter is

$$
\bar a=0.390+0.3264\times0.010=0.393264\ \text{nm}.
$$

The last two digits serve to trace the arithmetic. The second half shows that effects beyond quadratic elasticity can already change the fourth decimal, so the model result is quoted as 0.3933 nm. The last digits of the strains, stresses and forces below also serve only to trace the arithmetic.

| Quantity | A | B |
|---|---|---|
| in-plane strain | −1.684 % | +0.837 % |
| in-plane stress | −2.844 GPa | +2.992 GPa |
| force in one column | −4.551 nN | +4.551 nN |
| cell height $c_i$ | 0.4075 nm | 0.3880 nm |

The forces follow from $\sigma_ia_it_i$, for example $-2.844\times0.400\times4.00\approx-4.55$ nN. The heights follow from $c_i=a_i(1-2C_{12}e/C_{11})$. For A the factor $2C_{12}/C_{11}$ is 1.111, so the compression of 1.684 % lengthens the cell by 1.87 %.

The stored energy per column is

$$
U_{\min}=\frac{675.56\times1394.25}{2069.81}\,(0.010)^2=0.0455\ \text{aJ}=0.284\ \text{eV},
$$

where 1 aJ is $10^{-18}$ J. Division by $\bar a^2$ gives 0.294 J/m² for each period.

### Why the modulus must be the relaxed one

If the cell heights were held at $e_3=0$, the energy density would be $(C_{11}+C_{12})e^2$, and the weights would contain the clamped modulus $C_{11}+C_{12}$. They would be $280\times4.00$ and $420\times3.90$, and the average would be 0.3941 nm. This lies 0.0008 nm above the free-standing value.

The difference can be traced to the ratio $r=C_{12}/C_{11}$. Dividing the factored form of $M$ by $C_{11}+C_{12}$ gives

$$
\frac{M}{C_{11}+C_{12}}=\frac{(1-r)(1+2r)}{1+r}.
$$

This fraction is 0.60 for A, where $r=0.556$, and 0.85 for B, where $r=0.313$. Relaxation along $z$ softens A more than B and moves the common parameter further towards B. If all layers had the same $r$, the fraction would cancel from the weights, and both moduli would give the same average.

## 2. Thickness ratio, polarization, accuracy and bending

In the first half, layer $i$ of a coherent superlattice has stress-free lattice parameter $a_i$, stress-free thickness $t_i$ and biaxial modulus $M_i=C_{11,i}+C_{12,i}-2C_{12,i}^2/C_{11,i}$. A column one in-plane cell wide has the energy $U(a)=\sum_iK_i(a-a_i)^2$ with $K_i=M_it_i$. Its minimum is $\bar a=\sum_i\varphi_ia_i$ with $\varphi_i=K_i/\sum_jK_j$. In the example, $a_A=0.400$ nm, $a_B=0.390$ nm, $\varphi_A=0.3264$, $\varphi_B=0.6736$ and $\bar a=0.3933$ nm for ten cells of each material.

### Dependence on the thickness ratio

Multiplying all $t_i$ by the same factor leaves the weights unchanged. The common parameter depends on the thickness ratios and not on the period. For five cells of A and fifteen of B it is 0.3914 nm, and for fifteen of A and five of B it is 0.3959 nm. The midpoint 0.395 nm is reached when $K_A=K_B$, that is, for $t_A/t_B=M_B/M_A=2.12$.

For $K_B\gg K_A$, expansion of the weight gives

$$
\bar a-a_B=\frac{K_A}{K_A+K_B}(a_A-a_B)\approx\frac{K_A}{K_B}(a_A-a_B).
$$

As long as the stack is held flat, a thick B layer then acts as a substrate for A. In a single bilayer that is free to bend equally in both directions, the deviation at A is about four times as large. A real substrate or an electrode that is coherent with the stack and free to deform with it can be included as one more term in the sums, as long as the whole remains flat.

The stored energy behaves differently from $\bar a$: at fixed thickness ratio it grows in proportion to the period. Coherence therefore becomes more expensive as the layers become thicker. Whether dislocations form depends on their own energy, which this model does not contain. At the 2.5 % mismatch of the example, simple estimates place their onset anywhere from several to several tens of cells, so coherence at ten cells is an assumption.

### Polarized layers

Let each layer carry the same polarization $P$ along $z$, and let $P$ be held fixed. Without stress, electrostriction changes the in-plane lengths by the fraction $Q_{12,i}P^2$ and the height by $Q_{11,i}P^2$. For a stress-free energy $\Phi_i(P)$ and elastic constants independent of $P$, the energy density is $\Phi_i(P)$ plus the quadratic elastic energy of the strain measured from this new stress-free state.

Equal polarizations are compatible with zero internal field. Without free charge at the interfaces, the displacement $D=\varepsilon_0E_i+P$ is the same in all layers, so all fields $E_i$ are equal. If the outer faces are short-circuited, the voltages across the layers add up to zero, and hence $E_i=0$. There is then no field energy that could depend on $a$. The electrodes are assumed to be too thin to matter elastically.

The elastic part of the in-plane strain is

$$
u_i=\frac{a}{a_i}-1-Q_{12,i}P^2 .
$$

The elastic part of the normal strain relaxes as before, to $-(2C_{12,i}/C_{11,i})u_i$, and leaves the energy density $M_iu_i^2$. Multiplication by $a_i^2t_i$ gives

$$
a_i^2t_iM_iu_i^2=K_i(a-a_i^*)^2,\qquad a_i^*=a_i(1+Q_{12,i}P^2).
$$

The same minimization yields

$$
\bar a(P)=\sum_i\varphi_ia_i(1+Q_{12,i}P^2),
$$

and the cell heights are

$$
c_i=a_i\left[1+Q_{11,i}P^2-\frac{2C_{12,i}}{C_{11,i}}u_i\right].
$$

The weights keep the unpolarized thicknesses, because the energy is counted per unpolarized volume.

As an example, take $P=0.25$ C/m², with $Q_{11}=0.10$ and $Q_{12}=-0.04$ m⁴/C² in A, and $Q_{11}=0.05$ and $Q_{12}=-0.01$ m⁴/C² in B. Since $P^2=0.0625$ C²/m⁴, the stress-free parameters become $0.400\times(1-0.0025)=0.3990$ nm and $0.390\times(1-0.000625)=0.3898$ nm. Their weighted average is 0.3928 nm, which is 0.0005 nm below the unpolarized value. The cell heights are 0.4094 nm in A and 0.3893 nm in B.

If $P$ is not fixed but remains the same in all layers, the formula for $\bar a(P)$ remains the condition of equilibrium with respect to $a$, and a second condition determines $P$. For two layers the elastic energy to be used there is

$$
U_{\min}(P)=\frac{K_AK_B}{K_A+K_B}\left[a_A-a_B+qP^2\right]^2,\qquad q=a_AQ_{12,A}-a_BQ_{12,B}.
$$

Its term in $P^2$ has the sign of $(a_A-a_B)q$. In the example $a_A>a_B$ and $q<0$, so the elastic energy falls as a small polarization along $z$ grows. Polarization shrinks A in the plane more than B and thereby reduces the mismatch.

### Errors in the weights

The relative deviation of each stress-free parameter from the average is

$$
\eta_i=\frac{a_i}{\bar a}-1,\qquad \sum_i\varphi_i\eta_i=0,\qquad v=\sum_i\varphi_i\eta_i^2 .
$$

Suppose each $K_i$ is replaced by $K_i(1+\epsilon_i)$ with small $\epsilon_i$. The average changes to

$$
\bar a\,\frac{\sum_i\varphi_i(1+\epsilon_i)(1+\eta_i)}{\sum_i\varphi_i(1+\epsilon_i)}
=\bar a\left[1+\frac{\sum_i\varphi_i\epsilon_i\eta_i}{1+\sum_i\varphi_i\epsilon_i}\right]
\approx\bar a\Big[1+\sum_i\varphi_i\epsilon_i\eta_i\Big].
$$

The term $\sum_i\varphi_i\eta_i$ has dropped out. An error in the weights is thus multiplied by the mismatch before it reaches $\bar a$.

If the modulus of A is wrong by 10 %, then $\epsilon_A=0.1$ and $\eta_A=\varphi_B(a_A-a_B)/\bar a$. The error of $\bar a$ is $0.1\,\varphi_A\varphi_B(a_A-a_B)=0.0002$ nm.

If the energy is counted per common area instead of per column, every layer receives the volume of the same area times $t_i$. The factor $a_i^2$ is then missing, and the energy is proportional to $\sum_iK_i(a/a_i-1)^2$. This is the old form with weights $K_i/a_i^2$. Apart from a common factor, $a_i^{-2}$ equals $(1+\eta_i)^{-2}\approx1-2\eta_i$, so $\epsilon_i=-2\eta_i$ and the relative shift of $\bar a$ is $-2v$.

If the strained thickness $n_ic_i$ is used in place of $t_i$, then $\epsilon_i=c_i/a_i-1$. For unpolarized layers this is about $+2(C_{12,i}/C_{11,i})\eta_i$, because the in-plane strain is $-\eta_i$ to first order. The relative shift is $+2\sum_i\varphi_i(C_{12,i}/C_{11,i})\eta_i^2$. Both replacements change $\bar a$ at second order in the mismatch.

### Limits of quadratic elasticity

A cubic term in the energy acts at the same order. Let the relaxed energy density be $M_i(e_i^2+\beta_ie_i^3)$ with $e_i=a/a_i-1$ and a dimensionless constant $\beta_i$. The derivative of the column energy is

$$
\sum_ia_i^2t_iM_i\,\frac{2e_i+3\beta_ie_i^2}{a_i}
=2\sum_iK_i(a-a_i)+3\sum_iK_ia_i\beta_ie_i^2=0 .
$$

In the small second term, $a_i\approx\bar a$ and $e_i^2\approx\eta_i^2$ suffice. The relative shift is therefore

$$
\frac{a-\bar a}{\bar a}\approx-\frac32\sum_i\varphi_i\beta_i\eta_i^2 .
$$

The choice of strain measure is a special case. The Green–Lagrange strain is $\tfrac12[(a/a_i)^2-1]=e_i+\tfrac12e_i^2$, and its square is $e_i^2+e_i^3$ up to fourth order. An energy quadratic in this strain, with the same constants, has $\beta_i=1$ and the shift $-\tfrac32v$. The second-order elastic constants do not determine which measure suits a given crystal. That information lies in the third-order constants.

For two layers $v=\varphi_A\varphi_B(a_A-a_B)^2/\bar a^2$, which is $1.42\times10^{-4}$ in the example. Direct numerical minimization of the two alternative energies over $a$ gives these relative shifts from $\bar a$:

| Alternative | relative shift | shift$/v$ | shift$/v$ at half mismatch |
|---|---|---|---|
| common area | $-2.81\times10^{-4}$ | −1.974 | −1.987 |
| Green–Lagrange | $-2.11\times10^{-4}$ | −1.482 | −1.491 |

The quotients approach −2 and −1.5, and their distance from these limits halves with the mismatch, as expected from a next term of third order. Both shifts amount to about 0.0001 nm. This sets the precision to which the example can be quoted when the $\beta_i$ are unknown and of order one. Larger $\beta_i$ increase the uncertainty in proportion. In real crystals they are usually negative, with magnitudes from about two to nearly ten. The shift in an example like this one is then upward, from about 0.0002 nm to about 0.0007 nm.

### Bending of a finite stack

A stack that begins with A and ends with B has no mirror plane parallel to the layers, and it can lower its energy by bending. Let $z$ be measured from the middle of a stack of $N$ periods. To leading order in the mismatch, the energy per area with uniform curvature in both in-plane directions is

$$
\int M(z)\,[e_0+\kappa z-\eta(z)]^2\,dz .
$$

Here $e_0$ is the strain of the mid-plane relative to $\bar a$, $\kappa$ is the curvature, and $\eta(z)$ equals $\eta_i$ in layer $i$. With $S_k=\int Mz^k\,dz$ and $F_k=\int M\eta z^k\,dz$, the derivatives with respect to $e_0$ and $\kappa$ vanish if

$$
e_0S_0+\kappa S_1=F_0,\qquad e_0S_1+\kappa S_2=F_1 .
$$

The definition of $\bar a$ makes $F_0=0$. Hence $e_0=-\kappa S_1/S_0$ and $\kappa=F_1/(S_2-S_1^2/S_0)$.

Let $\Lambda=t_A+t_B$, $K=K_A+K_B$ and $\Delta=(a_B-a_A)/\bar a$. Measured from the centre of its period, the middle of A lies at $-t_B/2$ and the middle of B at $+t_A/2$. Let $m_1$ and $m_2$ be the first and second moments of $M$ about this centre. The first is

$$
m_1=\tfrac12t_At_B(M_B-M_A).
$$

The centres of the periods lie symmetrically about $z=0$, and their squared positions add up to $\Lambda^2N(N^2-1)/12$. This gives

$$
S_0=NK,\qquad S_1=Nm_1,\qquad S_2=\frac{K\Lambda^2N(N^2-1)}{12}+Nm_2 .
$$

From $\eta_A=-\varphi_B\Delta$ and $\eta_B=\varphi_A\Delta$ it follows that $K_B\eta_B=-K_A\eta_A=K\varphi_A\varphi_B\Delta$. Each period therefore contributes the same moment, and

$$
F_1=\frac N2\left(-K_A\eta_At_B+K_B\eta_Bt_A\right)=\frac N2K\varphi_A\varphi_B\Delta\Lambda .
$$

The curvature is

$$
\kappa=\frac{\tfrac12K\varphi_A\varphi_B\Delta\Lambda}{K\Lambda^2(N^2-1)/12+m_2-m_1^2/K}
\;\longrightarrow\;\frac{6\varphi_A\varphi_B\Delta}{N^2\Lambda}\qquad(N\gg1).
$$

At the outer face, $|z|=N\Lambda/2$, the bending strain has the magnitude

$$
|\kappa|\frac{N\Lambda}2\approx\frac{3\varphi_A\varphi_B|\Delta|}{N}.
$$

For many periods the bending moment grows as $N$ and the bending stiffness as $N^3$, so the curvature falls as $1/N^2$ and the outer bending strain as $1/N$. A small bending strain does not make a wide sheet flat: in the example the radius of curvature at $N=100$ is 2.4 mm. A least-squares minimization of the energy over explicit layers gives:

| $N$ | outer bending strain | large-$N$ law | mid-plane strain $e_0$ |
|---|---|---|---|
| 1 | 1.848 % | 1.677 % | 0.333 % |
| 10 | 0.168 % | 0.168 % | 0.003 % |
| 100 | 0.017 % | 0.017 % | 0.00003 % |

For a single bilayer the large-$N$ law is about 9 % below the minimized value. The main cause is the term $m_1^2/K$, which accounts for the shift of the neutral plane towards the stiffer layer. For $N=1$ the denominator of $\kappa$ is $m_2-m_1^2/K$. Here $m_1^2/K$ is about 10 % of $m_2$, whereas $m_2$ differs from the value $K\Lambda^2/12$ used in the large-$N$ law by only about 0.5 %.

The average of $\kappa z$ over the thickness is zero, so the mean in-plane parameter is $\bar a(1+e_0)$. Its correction falls as $1/N^2$ and is already below the second-order uncertainty at $N=10$. The local strain is more sensitive. At $N=10$ the outer bending strain is still one fifth of the flat-state strain of 0.837 % in B. A calculation that needs the strain of individual layers near the surfaces should therefore include $\kappa$ unless $N$ is large or the stack is clamped flat.

Equal curvature in two directions also stretches a wide sheet, by a strain of order $(\kappa L)^2$ for lateral size $L$. This estimate omits a small numerical prefactor, so it only sets the scale of the width at which the curvature formula begins to fail. In the example $(\kappa L)^2$ equals the outer bending strain at $L\approx0.03$ µm for $N=1$, 1 µm for $N=10$ and 30 µm for $N=100$. For a square sheet of side $L$ with uniform curvatures, plate theory with this stretching included gives a curvature within 0.1 % of the formula at these widths and about 7 % below it at three times these widths. Beyond about six to eight times these widths the two curvatures become unequal, and a still wider free sheet bends about one axis only. The formula and the table of bending strains do not apply to such a sheet. A stack with a mirror plane in the middle has $F_1=0$ and stays flat in this model for any number of periods.
